# Deflection of a Clamped Silicon Blister and Limits of the Plate Law: a program that tests the result

```python
# Result under test: a clamped circular plate under uniform pressure p rises by
#     w0 = 3 (1 - nu^2) p R^4 / (16 E h^3)
# at its centre, for h << R and w0 << h.
# h: thickness, R: radius, E: Young's modulus, nu: Poisson's ratio,
# D: bending rigidity. Lengths in the solvers are scaled by R or h as stated.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j0, j1

# Rough typical parameters of a gently loaded blister in implanted silicon
h, R, p = 400e-9, 6e-6, 2e6
E, nu = 160e9, 0.22
T_cold, T_hot = 300.0, 700.0
film_compression = 100e6
softening_per_K = 60e-6
C11, C12, C44 = 166e9, 64e9, 80e9

D = E * h**3 / (12 * (1 - nu**2))
w0 = 3 * (1 - nu**2) * p * R**4 / (16 * E * h**3)
thinness = h / R


def plate_solution(load, preload=0.0, stretching=True):
    """Axisymmetric plate equations, clamped and immovable rim.
    load = p R^4/(D h), preload = initial tension * R^2/D.
    Unknowns: W = w/h, a = W'/rho, a', b = U/rho, b', U = u R/h^2.
    Returns central W and the curvature W'' at the rim."""
    switch = 12.0 if stretching else 0.0

    def rhs(x, y):
        W, a, da, b, db = y
        tension = preload + switch * (
            (1 + nu) * b + x * db + x**2 * a**2 / 2)
        return np.vstack([
            x * a, da, load / 2 + tension * a, db,
            -(1 - nu) * a**2 / 2 - a * (a + x * da)])

    def boundary(left, right):
        return np.array([left[2], left[4], right[0], right[1], right[3]])

    x = np.linspace(0, 1, 81)
    guess = np.vstack([load * (1 - x**2)**2 / 64, load * (x**2 - 1) / 16,
                       load * x / 8, 0 * x, 0 * x])
    singular = np.diag([0.0, 0.0, -3.0, 0.0, -3.0])
    sol = solve_bvp(rhs, boundary, x, guess, S=singular,
                    tol=1e-7, max_nodes=20000)
    assert sol.success, sol.message
    return sol.y[0, 0], sol.y[1, -1] + sol.y[2, -1]


def elastic_rise(ratio, bonded, refine=1.0):
    """Finite-element elasticity with R = E = p = 1 and h = ratio.
    bonded=False: film alone, rim face held fixed.
    bonded=True: film on a thick substrate with a pressurised flat cavity.
    Returns top-surface central rise divided by the thin-plate value."""
    def graded(n, power):
        return np.linspace(0, 1, int(n * refine) + 1)**power

    r_lines = 1 - graded(40, 2)[::-1]
    n_inside = len(r_lines) - 1
    if bonded:
        r_lines = np.concatenate([r_lines, 1 + 3 * graded(20, 3)[1:]])
        below = -3 * graded(16, 3)[:0:-1]
        z_lines = np.concatenate([below, ratio * graded(8, 2)])
        cut = len(below)
    else:
        z_lines = ratio * graded(6, 1)
        cut = 0
    nr, nz = len(r_lines) - 1, len(z_lines) - 1
    m = 2 * nz + 1
    n_grid = (2 * nr + 1) * m
    e, f = np.divmod(np.arange(nr * nz), nz)
    conn = np.stack([(2 * e + i) * m + 2 * f + j
                     for i in range(3) for j in range(3)], axis=1)
    n_nodes = n_grid
    if bonded:  # separate nodes on the upper face of the cavity
        for i in range(3):
            column = 2 * e + i
            split = (f == cut) & (column < 2 * n_inside)
            conn[split, 3 * i] = n_grid + column[split]
        n_nodes += 2 * n_inside

    def shape(s):
        return (np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2]),
                np.array([s - 0.5, -2 * s, s + 0.5]))

    lam = nu / ((1 + nu) * (1 - 2 * nu))
    mu = 1 / (2 * (1 + nu))
    stiffness = np.zeros((4, 4))
    stiffness[:3, :3] = lam + 2 * mu * np.eye(3)
    stiffness[3, 3] = mu
    dr, dz = np.diff(r_lines)[e], np.diff(z_lines)[f]
    r_mid = r_lines[e] + dr / 2
    points, weights = np.polynomial.legendre.leggauss(3)
    K = np.zeros((len(e), 18, 18))
    for s, ws in zip(points, weights):
        for t, wt in zip(points, weights):
            Ls, dLs = shape(s)
            Lt, dLt = shape(t)
            r = r_mid + s * dr / 2
            N = np.outer(Ls, Lt).ravel()
            Nr = np.outer(dLs, Lt).ravel()[None, :] * (2 / dr)[:, None]
            Nz = np.outer(Ls, dLt).ravel()[None, :] * (2 / dz)[:, None]
            B = np.zeros((len(e), 4, 18))
            B[:, 0, 0::2] = Nr
            B[:, 1, 1::2] = Nz
            B[:, 2, 0::2] = N[None, :] / r[:, None]
            B[:, 3, 0::2] = Nz
            B[:, 3, 1::2] = Nr
            factor = ws * wt * r * dr * dz / 4
            K += factor[:, None, None] * (
                B.transpose(0, 2, 1) @ (stiffness @ B))
    dof = (2 * conn[:, :, None] + np.array([0, 1])).reshape(len(e), 18)
    rows = np.repeat(dof, 18, axis=1).ravel()
    cols = np.tile(dof, (1, 18)).ravel()
    matrix = coo_matrix((K.ravel(), (rows, cols)),
                        shape=(2 * n_nodes, 2 * n_nodes)).tocsc()
    force = np.zeros(2 * n_nodes)
    upper = (f == cut) & (e < n_inside)
    lower = (f == cut - 1) & (e < n_inside)
    for s, ws in zip(points, weights):
        Ls, _ = shape(s)
        line = ws * (r_mid + s * dr / 2) * dr / 2
        for i in range(3):
            np.add.at(force, 2 * conn[upper, 3 * i] + 1,
                      Ls[i] * line[upper])
            np.add.at(force, 2 * conn[lower, 3 * i + 2] + 1,
                      -Ls[i] * line[lower])
    axis_nodes = np.arange(m)
    outer_nodes = 2 * nr * m + np.arange(m)
    fixed = [2 * axis_nodes, 2 * outer_nodes]
    if bonded:
        fixed += [np.array([2 * n_grid]),
                  2 * np.arange(2 * nr + 1) * m + 1]
    else:
        fixed += [2 * outer_nodes + 1]
    free = np.setdiff1d(np.arange(2 * n_nodes), np.concatenate(fixed))
    u = np.zeros(2 * n_nodes)
    u[free] = spsolve(matrix[free][:, free], force[free])
    thin_plate = 3 * (1 - nu**2) / (16 * ratio**3)
    return u[2 * (m - 1) + 1] / thin_plate


# Plate law and rim moment against the numerical boundary-value problem
scaled_load = p * R**4 / (D * h)
linear_W, rim_curvature = plate_solution(scaled_load, stretching=False)
assert abs(linear_W * h / w0 - 1) < 1e-5
rim_moment = p * R**2 / 8
assert abs(D * rim_curvature * h / R**2 / rim_moment - 1) < 1e-5
rim_stress = 3 * p * R**2 / (4 * h**2)
stress_from_strain = E / (1 - nu**2) * (h / 2) * rim_curvature * h / R**2
assert abs(stress_from_strain / rim_stress - 1) < 1e-5

# Field equation in Cartesian form, for isotropic and cubic plates
x, y, Rs, ps = sp.symbols("x y R p", positive=True)
D11, D12, D66, Ds, nus = sp.symbols("D11 D12 D66 D nu", positive=True)
D_cubic = (3 * D11 + D12 + 2 * D66) / 4
profile = ps * (Rs**2 - x**2 - y**2)**2 / (64 * D_cubic)
residual = (D11 * (sp.diff(profile, x, 4) + sp.diff(profile, y, 4))
            + 2 * (D12 + 2 * D66) * sp.diff(profile, x, 2, y, 2) - ps)
assert sp.simplify(residual) == 0
isotropic = {D11: Ds, D12: nus * Ds, D66: (1 - nus) * Ds / 2}
assert sp.simplify(D_cubic.subs(isotropic) - Ds) == 0

# Cubic (001) film: plane-stress stiffness from inversion of the full tensor
C = np.diag([C11 - C12] * 3 + [C44] * 3)
C[:3, :3] += C12
compliance = np.linalg.inv(C)
Q = np.linalg.inv(compliance[np.ix_([0, 1, 5], [0, 1, 5])])
D_silicon = h**3 / 12 * (3 * Q[0, 0] + Q[0, 1] + 2 * Q[2, 2]) / 4
cubic_change = D / D_silicon - 1

# Elasticity without plate assumptions: thin limit and shear estimate
thin_clamped = elastic_rise(0.02, bonded=False)
assert abs(thin_clamped - 1) < 0.01


def shear_fraction(ratio):
    return 8 * ratio**2 / (3 * (5 / 6) * (1 - nu))


shear_modulus = E / (2 * (1 + nu))
shear_change = 16 * D / ((5 / 6) * shear_modulus * h * R**2)
assert abs(shear_change / shear_fraction(thinness) - 1) < 1e-10
thick_clamped = elastic_rise(0.2, bonded=False)
# The shear estimate omits the local three-dimensional rim layer, and the
# rise compared with it is that of the top surface, not of the midplane.
assert 0.5 < (thick_clamped - 1) / shear_fraction(0.2) < 1.5

# Real rim: the film is held by elastic silicon around the cavity.
# The radial and substrate meshes scale with R, not h, so the thinnest film is
# the least resolved: its change comes out about 0.05 percentage points low.
# The coarse mesh tests only the thickest film.
ratios = [thinness, thinness / 2, thinness / 4]
rim_excess = [elastic_rise(q, bonded=True) - 1 for q in ratios]
coarse_excess = elastic_rise(thinness, bonded=True, refine=0.5) - 1
assert abs(coarse_excess - rim_excess[0]) < 0.01
assert rim_excess[2] > 0
assert 0.4 < rim_excess[1] / rim_excess[0] < 0.6
assert 0.4 < rim_excess[2] / rim_excess[1] < 0.6

# First stretching correction: W = W1 - c W1^3
s = sp.symbols("s", positive=True)
coef = sp.symbols("c0:4")
slope = -4 * s * (1 - s**2)
radial = sum(coef[i] * s**(2 * i + 1) for i in range(4))
balance = sp.expand(
    sp.diff(radial, s, 2) + sp.diff(radial, s) / s - radial / s**2
    + (1 - nus) * slope**2 / (2 * s) + slope * sp.diff(slope, s))
equations = sp.Poly(balance, s).coeffs() + [radial.subs(s, 1)]
radial = radial.subs(sp.solve(equations, coef, dict=True)[0])
tension = 12 * (sp.diff(radial, s) + slope**2 / 2 + nus * radial / s)
integrand = sp.Poly(sp.expand(2 * s**3 * (1 - s**2) * tension), s)
# integral of s^k log(s) from 0 to 1 is -1/(k+1)^2
c_symbolic = sp.factor(sum(value / (power[0] + 1)**2
                           for power, value in integrand.terms()))
c_stretch = float(c_symbolic.subs(nus, nu))
test_W = 0.1
full_test_W, _ = plate_solution(64 * test_W)
assert abs((1 - full_test_W / test_W) / (c_stretch * test_W**2) - 1) < 0.05
full_W, _ = plate_solution(scaled_load)
stretch_change = full_W * h / w0 - 1

# Compressive film stress: Bessel solution against the numerical solution
force_per_length = film_compression * h
kR = R * np.sqrt(force_per_length / D)
compressed_w0 = p * R**2 / force_per_length * (
    (1 - j0(kR)) / (2 * kR * j1(kR)) * 1.0 * 1.0 - 0.25)
compressed_W, _ = plate_solution(scaled_load, -kR**2, stretching=False)
assert abs(compressed_W * h / compressed_w0 - 1) < 1e-5
compression_change = compressed_w0 / w0 - 1
critical_kR = brentq(j1, 3, 4.5)
buckling_stress = critical_kR**2 * D / (R**2 * h)
assert film_compression < buckling_stress


# Volume, energy release rate and closed-gas heating
def volume(pressure, radius):
    return quad(lambda q: 2 * np.pi * q * pressure
                * (radius**2 - q**2)**2 / (64 * D), 0, radius,
                epsabs=0, epsrel=1e-11)[0]


blister_volume = np.pi * R**2 * w0 / 3
assert abs(volume(p, R) / blister_volume - 1) < 1e-9
release_rate = p**2 * R**4 / (128 * D)
step = 1e-4 * R
energy_slope = p * (volume(p, R + step) - volume(p, R - step)) / (4 * step)
assert abs(energy_slope / (2 * np.pi * R) / release_rate - 1) < 1e-6
molecules = p * blister_volume / (constants.k * T_cold)
p_hot = p * np.sqrt(T_hot / T_cold)
p_root = brentq(lambda q: q * volume(q, R)
                / (molecules * constants.k * T_hot) - 1, 0.5 * p, 5 * p)
assert abs(p_root / p_hot - 1) < 1e-8
soft_change = 1 / (1 - softening_per_K * (T_hot - T_cold)) - 1

print(f"Thickness h: {h*1e9:.0f} nm")
print(f"Radius R: {R*1e6:.1f} um")
print(f"Excess pressure p: {p/1e6:.2f} MPa")
print(f"Young's modulus E: {E/1e9:.0f} GPa")
print(f"Poisson's ratio nu: {nu:.2f} (dimensionless)")
print(f"Thickness/radius h/R: {thinness:.4f} (dimensionless)")
print(f"Bending rigidity D: {D:.4e} N m")
print(f"Central deflection w0: {w0*1e9:.2f} nm")
print(f"Deflection/thickness w0/h: {w0/h:.4f} (dimensionless)")
print(f"Numerical linear plate deflection: {linear_W*h*1e9:.2f} nm")
print(f"Rim moment per length, magnitude: {rim_moment:.3e} N")
print(f"Rim bending stress, magnitude: {rim_stress/1e6:.1f} MPa")
print(f"Energy release rate, clamped rim: {release_rate:.4f} J/m^2")
print(f"Blister volume, clamped rim: {blister_volume*1e18:.3f} um^3")
print(f"Gas molecules, clamped rim, at {T_cold:.0f} K: {molecules:.3e}")
print(f"Gas per blister area, clamped rim: {molecules/(np.pi*R**2)/1e4:.3e} cm^-2")
print(f"3D/plate top-surface rise, clamped, h/R=0.02: {thin_clamped:.4f}")
print(f"3D/plate top-surface rise, clamped, h/R=0.20: {thick_clamped:.4f}")
print(f"Shear-estimate ratio, h/R=0.20: {1+shear_fraction(0.2):.4f}")
for q, excess in zip(ratios, rim_excess):
    print(f"Elastic-rim 3D change at h/R={q:.4f}: {100*excess:+.2f} %")
print(f"Same, coarse mesh, h/R={thinness:.4f}: {100*coarse_excess:+.2f} %")
print(f"Elastic-rim 3D deflection: {w0*(1+rim_excess[0])*1e9:.2f} nm")
print(f"Assumed film compression: {film_compression/1e6:.0f} MPa")
print(f"Compression change of w0: {100*compression_change:+.2f} %")
print(f"Clamped buckling stress: {buckling_stress/1e6:.0f} MPa")
print(f"Stretching coefficient c(nu): {c_symbolic}")
print(f"Stretching coefficient c: {c_stretch:.4f} (dimensionless)")
print(f"Stretching change of w0: {100*stretch_change:+.2f} %")
print(f"Shear change of w0: {100*shear_change:+.2f} %")
print(f"Cubic constants C11, C12, C44: {C11/1e9:.0f}, "
      f"{C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Cubic (001) rigidity: {D_silicon:.4e} N m")
print(f"Cubic-stiffness change of w0: {100*cubic_change:+.2f} %")
print(f"Change if outside is 1 atm: {-100*constants.atm/p:+.2f} %")
print(f"Hot temperature: {T_hot:.0f} K")
print(f"Closed-gas pressure when hot: {p_hot/1e6:.3f} MPa")
print(f"Hot linear deflection, fixed E: {w0*p_hot/p*1e9:.2f} nm")
print(f"Assumed softening of E: {softening_per_K*1e6:.0f} ppm/K")
print(f"Softening change of w0 at fixed p: {100*soft_change:+.2f} %")
print("finished without a failed check")
```

Output:

```
Thickness h: 400 nm
Radius R: 6.0 um
Excess pressure p: 2.00 MPa
Young's modulus E: 160 GPa
Poisson's ratio nu: 0.22 (dimensionless)
Thickness/radius h/R: 0.0667 (dimensionless)
Bending rigidity D: 8.9674e-10 N m
Central deflection w0: 45.16 nm
Deflection/thickness w0/h: 0.1129 (dimensionless)
Numerical linear plate deflection: 45.16 nm
Rim moment per length, magnitude: 9.000e-06 N
Rim bending stress, magnitude: 337.5 MPa
Energy release rate, clamped rim: 0.0452 J/m^2
Blister volume, clamped rim: 1.703 um^3
Gas molecules, clamped rim, at 300 K: 8.221e+08
Gas per blister area, clamped rim: 7.269e+14 cm^-2
3D/plate top-surface rise, clamped, h/R=0.02: 1.0011
3D/plate top-surface rise, clamped, h/R=0.20: 1.1466
Shear-estimate ratio, h/R=0.20: 1.1641
Elastic-rim 3D change at h/R=0.0667: +18.68 %
Elastic-rim 3D change at h/R=0.0333: +8.76 %
Elastic-rim 3D change at h/R=0.0167: +4.22 %
Same, coarse mesh, h/R=0.0667: +18.41 %
Elastic-rim 3D deflection: 53.60 nm
Assumed film compression: 100 MPa
Compression change of w0: +12.53 %
Clamped buckling stress: 914 MPa
Stretching coefficient c(nu): -(nu + 1)*(73*nu - 173)/360
Stretching coefficient c: 0.5319 (dimensionless)
Stretching change of w0: -0.66 %
Shear change of w0: +1.82 %
Cubic constants C11, C12, C44: 166, 64, 80 GPa
Cubic (001) rigidity: 8.3107e-10 N m
Cubic-stiffness change of w0: +7.90 %
Change if outside is 1 atm: -5.07 %
Hot temperature: 700 K
Closed-gas pressure when hot: 3.055 MPa
Hot linear deflection, fixed E: 68.99 nm
Assumed softening of E: 60 ppm/K
Softening change of w0 at fixed p: +2.46 %
finished without a failed check
```
